# Why Short Pulses Give Quantitative Central-Transition Spectra of Quadrupolar Nuclei: a program that tests the result

```python
"""Central-transition (CT) nutation of a half-integer quadrupolar spin I.

Result under test: with A = I + 1/2, the CT signal F(t) is A sin(w1 t) for
zero quadrupole splitting wQ and sin(A w1 t) for very large wQ, while its
initial slope is A w1 for every wQ.  To third order in theta = w1 t,
F = A theta - A theta^3/6 [A^2 - (A^2-1) kappa(wQ t)],
kappa(x) = 3 (sin x - x cos x)/x^3.
H/hbar = w1 Ix + (wQ/2)(Iz^2 - I(I+1)/3), initial density operator Iz,
F = 2 Im rho(1/2,-1/2).  Internally q = wQ/w1 and time is theta.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

SPINS = (1.5, 2.5, 3.5, 4.5)


def operators(spin):
    m = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin*(spin + 1) - m[1:]*(m[1:] + 1)), 1)
    return (raising + raising.T)/2, np.diag(m)


def hamiltonian(spin, q):
    ix, iz = operators(spin)
    return ix + q/2*(iz @ iz - spin*(spin + 1)/3*np.eye(len(iz)))


def ct_signal(spin, propagator):
    iz = operators(spin)[1]
    rho = propagator @ iz @ propagator.conj().T
    a = int(spin + 0.5)
    return 2*rho[a - 1, a].imag


def signal(spin, q, theta):
    energy, vec = np.linalg.eigh(hamiltonian(spin, q))
    return ct_signal(spin, (vec*np.exp(-1j*energy*theta)) @ vec.T)


def nutation_lines(spin, q):
    """Frequencies and weights from the two symmetry blocks."""
    a = spin + 0.5
    m = np.arange(0.5, spin + 0.5, 1)
    coupling = np.sqrt(spin*(spin + 1) - m[:-1]*(m[:-1] + 1))/2
    common = np.diag(q/2*m**2) + np.diag(coupling, 1) + np.diag(coupling, -1)
    corner = np.zeros_like(common)
    corner[0, 0] = a/2
    lam, x = np.linalg.eigh(common + corner)
    mu, y = np.linalg.eigh(common - corner)
    weights = 2*np.outer(x[0], y[0])*(x.T @ np.diag(m) @ y)
    return lam[:, None] - mu[None, :], weights


def kappa(x):
    return 3*(np.sin(x) - x*np.cos(x))/x**3


def third_order(spin, x, theta):
    a = spin + 0.5
    return a*theta - a*theta**3/6*(a**2 - (a**2 - 1)*kappa(x))


# Limits, satellite-coupling cause, slopes, symmetry and line decomposition
for spin in SPINS:
    a = spin + 0.5
    ix, iz = operators(spin)
    angles = np.linspace(0, 2*np.pi/a, 400)
    for theta in (0.3, 1.1, 2.4):
        assert abs(signal(spin, 0, theta) - a*np.sin(theta)) < 1e-11
        isolated = np.zeros_like(ix)
        k = int(a)
        isolated[k - 1, k] = isolated[k, k - 1] = ix[k - 1, k]
        no_satellites = ct_signal(spin, expm(-1j*isolated*theta))
        assert abs(no_satellites - np.sin(a*theta)) < 1e-11
        for q in (0.4, 3.0, 20.0):
            direct = ct_signal(spin, expm(-1j*hamiltonian(spin, q)*theta))
            freq, weight = nutation_lines(spin, q)
            assert abs(direct - np.sum(weight*np.sin(freq*theta))) < 1e-10
            assert abs(direct - signal(spin, -q, theta)) < 1e-10
            rho = expm(-1j*hamiltonian(spin, q)*theta)
            rho = rho @ iz @ rho.conj().T
            assert abs(rho[k - 1, k].real) < 1e-10
    errors = []
    for q in (200.0, 400.0):
        exact = np.array([signal(spin, q, t) for t in angles])
        errors.append(np.max(abs(exact - np.sin(a*angles))))
    assert errors[1] < 0.01 and errors[1] < errors[0]/2.5
    for q in (0, 0.5, 2, 10, 50):
        assert abs(signal(spin, q, 1e-4)/1e-4 - a) < 1e-5
        freq, weight = nutation_lines(spin, q)
        assert abs(np.sum(weight*freq) - a) < 1e-10
    # Continuous branch: endpoints, monotonic growth, large-splitting law
    branch = [nutation_lines(spin, q)[0][0, 0] for q in np.linspace(0, 50, 201)]
    assert abs(branch[0] - 1) < 1e-10 and np.all(np.diff(branch) > 0)
    q = 200.0
    deficit = a - nutation_lines(spin, q)[0][0, 0]
    assert abs(deficit/(a*(a**2 - 1)/(4*q**2)) - 1) < 0.05
    # CT share of the complete small-angle signal
    ct_part = 2*ix[int(a) - 1, int(a)]**2
    share = 3*a**2/(2*spin*(spin + 1)*(2*spin + 1))
    assert abs(ct_part/np.trace(ix @ ix) - share) < 1e-12

for q in (0.3, 1.0, 4.0, 15.0):
    closed = 1 + (np.sqrt(q*q + 2*q + 4) - np.sqrt(q*q - 2*q + 4))/2
    assert abs(nutation_lines(1.5, q)[0][0, 0] - closed) < 1e-10

# Third-order law and its uniform remainder bound
for spin in SPINS:
    theta = 0.02
    bound = 2*spin*(2*spin*theta)**5/120
    for x in (0.01, 1.0, 5.0, 30.0, 300.0):
        exact = signal(spin, x/theta, theta)
        assert abs(exact - third_order(spin, x, theta)) <= bound
remainders = [signal(2.5, 2/t, t) - third_order(2.5, 2.0, t)
              for t in (0.04, 0.02)]
assert abs(remainders[0]/remainders[1] - 32) < 0.5

# A splitting that changes during the pulse leaves the linear law intact
rng = np.random.default_rng(4)
theta, steps = 0.02, 100
for spin in SPINS:
    total = np.eye(int(2*spin + 1))
    for q in rng.uniform(-2000, 2000, steps):
        total = expm(-1j*hamiltonian(spin, q)*theta/steps) @ total
    deviation = abs(ct_signal(spin, total) - (spin + 0.5)*theta)
    assert deviation <= 2*spin*(2*spin*theta)**3/6

# Worked example
spin = 2.5
a = spin + 0.5
nu1, nuq_a, nuq_b = 50e3, 5e3, 1000e3
w1 = 2*np.pi*nu1
q_a, q_b = nuq_a/nu1, nuq_b/nu1


def powder_signal(theta, nodes):
    u, w = np.polynomial.legendre.leggauss(nodes)
    u, w = (u + 1)/2, w/2
    return sum(wi*signal(spin, q_b*(3*ui**2 - 1)/2, theta)
               for ui, wi in zip(u, w))


print(f"spin I = {spin}, A = I+1/2 = {a:.0f}")
print(f"nutation frequency w1/2pi = {nu1/1e3:.1f} kHz")
print(f"site 1 splitting wQ/2pi = {nuq_a/1e3:.1f} kHz")
print(f"site 2 splitting wQ/2pi = {nuq_b/1e3:.1f} kHz")
for name, q in (("site 1", q_a), ("site 2", q_b)):
    f = nutation_lines(spin, q)[0][0, 0]
    print(f"{name} branch frequency = {f*nu1/1e3:.3f} kHz")
print(f"selective-limit frequency A w1/2pi = {a*nu1/1e3:.1f} kHz")
print("Branch table, I = 5/2 (all columns dimensionless)")
print("wQ/w1   branch/w1   weight   initial slope/w1")
for q in (0, 0.5, 1, 2, 5, 10, 20, 50):
    f, w = nutation_lines(spin, q)
    slope = signal(spin, q, 1e-4)/1e-4
    print(f"{q:5.1f}   {f[0, 0]:8.4f}   {w[0, 0]:7.4f}   {slope:8.5f}")

tolerance = 0.01
pulses = (("1% rule", np.sqrt(6*tolerance/(a**2 - 1))),
          ("A w1 t = pi/6", np.pi/(6*a)),
          ("selective 90 deg", np.pi/(2*a)),
          ("ordinary 90 deg", np.pi/2))
print("Pulses: F1, F2 = CT signals; P2 = powder of site 2 (dimensionless)")
ratios = []
for name, theta in pulses:
    f1, f2 = signal(spin, q_a, theta), signal(spin, q_b, theta)
    p2 = powder_signal(theta, 200)
    assert abs(p2 - powder_signal(theta, 120)) < 1e-7
    ratios.append(f2/f1)
    limit = np.sin(a*theta)/(a*np.sin(theta))
    print(f"{name}: t = {theta/w1*1e6:.4f} us, w1 t = {np.degrees(theta):.3f} deg")
    print(f"  F1 = {f1:.5f}, F2 = {f2:.5f}, P2 = {p2:.5f}")
    print(f"  F2/F1 = {f2/f1:.5f}, P2/F1 = {p2/f1:.5f}, limits' ratio = {limit:.5f}")
assert abs(ratios[0] - 1) < tolerance < abs(ratios[-1] - 1)

theta = pulses[0][1]
x = q_b*theta
print(f"1% pulse, site 2: wQ t = {x:.4f} rad, kappa = {kappa(x):.4f}")
print(f"1% pulse, site 2: linear F = {a*theta:.5f}, "
      f"third-order F = {third_order(spin, x, theta):.5f}")
lowest = minimize_scalar(kappa, bounds=(4, 8), method="bounded")
scan = kappa(np.linspace(0.05, 100, 20000))
assert lowest.fun <= scan.min() + 1e-8 and scan.max() < 1
print(f"minimum of kappa = {lowest.fun:.4f} at wQ t = {lowest.x:.3f} rad")
ix = operators(spin)[0]
ct_share = 2*ix[int(a) - 1, int(a)]**2/np.trace(ix @ ix)
print(f"CT share of full small-angle signal = {ct_share:.5f}")
print("all assertions hold")
```

It prints:

```
spin I = 2.5, A = I+1/2 = 3
nutation frequency w1/2pi = 50.0 kHz
site 1 splitting wQ/2pi = 5.0 kHz
site 2 splitting wQ/2pi = 1000.0 kHz
site 1 branch frequency = 54.871 kHz
site 2 branch frequency = 149.255 kHz
selective-limit frequency A w1/2pi = 150.0 kHz
Branch table, I = 5/2 (all columns dimensionless)
wQ/w1   branch/w1   weight   initial slope/w1
  0.0     1.0000    0.6250    3.00000
  0.5     1.4361    0.7548    3.00000
  1.0     1.7682    0.8468    3.00000
  2.0     2.2384    0.9699    3.00000
  5.0     2.7874    1.0410    3.00000
 10.0     2.9417    1.0171    3.00000
 20.0     2.9851    1.0048    3.00000
 50.0     2.9976    1.0008    3.00000
Pulses: F1, F2 = CT signals; P2 = powder of site 2 (dimensionless)
1% rule: t = 0.2757 us, w1 t = 4.962 deg
  F1 = 0.25948, F2 = 0.25878, P2 = 0.25933
  F2/F1 = 0.99731, P2/F1 = 0.99943, limits' ratio = 0.99002
A w1 t = pi/6: t = 0.5556 us, w1 t = 10.000 deg
  F1 = 0.52094, F2 = 0.50438, P2 = 0.51667
  F2/F1 = 0.96820, P2/F1 = 0.99179, limits' ratio = 0.95980
selective 90 deg: t = 1.6667 us, w1 t = 30.000 deg
  F1 = 1.49985, F2 = 1.00981, P2 = 1.14392
  F2/F1 = 0.67327, P2/F1 = 0.76268, limits' ratio = 0.66667
ordinary 90 deg: t = 5.0000 us, w1 t = 90.000 deg
  F1 = 2.98156, F2 = -1.01787, P2 = -0.63230
  F2/F1 = -0.34139, P2/F1 = -0.21207, limits' ratio = -0.33333
1% pulse, site 2: wQ t = 1.7321 rad, kappa = 0.7304
1% pulse, site 2: linear F = 0.25981, third-order F = 0.25878
minimum of kappa = -0.0862 at wQ t = 5.763 rad
CT share of full small-angle signal = 0.25714
all assertions hold
```
